# How Uniform Gate Leakage Divides Between Grounded Source and Drain

## What symmetry fixes

A transistor channel occupies $0<x<L$, with the source at $x=0$ and the drain at $x=L$. Its width is $W$ and its sheet resistance $\rho$ is uniform. Both terminals are grounded. Suppose that a small current $i$ enters at one position $x$, uniformly across the width. What fraction $w$ of it leaves through the drain?

The fraction is dimensionless. The product $\rho i$ is a voltage, but an ohmic channel with grounded ends supplies no second voltage with which to compare it, so neither $\rho$ nor $i$ can appear in $w$. The width cannot appear either: in a one-dimensional channel it multiplies the conductance of every segment by the same factor. What remains is a function of position alone,

$$w=w(s),\qquad s=x/L .$$

Reflection about the middle of the channel exchanges source and drain. The source fraction for injection at $s$ is therefore the drain fraction for injection at $1-s$. Since the two fractions add to one,

$$w(s)+w(1-s)=1 .$$

Integrating over $0<s<1$, and noting that both terms have the same integral, gives

$$\int_0^1 w(s)\,ds=\frac12 .$$

A uniform distribution of injected current thus sends half to each terminal. Symmetry does not show that $w$ is linear: $w=3s^2-2s^3$ also satisfies the reflection condition. The linear form $w=s$ comes from Ohm's law, and it is needed as soon as the leakage is not symmetric.

## Conventions and the result

Let $J(x)$ be the net conventional current density from gate to channel. For an n-type channel under positive gate bias, electrons tunnel from channel to gate, so $J>0$. The tunnelling mechanism affects the size of $J$ and its dependence on voltage; the division of the current takes place in the channel.

Let $V(x)$ be the electron quasi-Fermi potential of the channel, expressed as a voltage, with $V(0)=V(L)=0$. Its gradient drives drift and diffusion together. Let $I(x)$ be the channel current towards $+x$. The currents leaving through the terminals are

$$I_D=I(L),\qquad I_S=-I(0),$$

where the minus sign appears because current leaving at the source flows towards $-x$. No current passes to the body. The result is

$$I_D=W\int_0^L J(x)\,\frac{x}{L}\,dx,\qquad
I_S=W\int_0^L J(x)\left(1-\frac{x}{L}\right)dx. \tag{1}$$

For uniform $J$, the integral of $x/L$ is $L/2$, so

$$I_D=I_S=\tfrac12 JWL . \tag{2}$$

The linear weight alone does not produce equal halves. Dividing the first part of (1) by the total current gives $I_D/(I_S+I_D)=\bar x/L$, where $\bar x$ is the centroid of the leakage. The halves require $\bar x=L/2$, which uniform leakage satisfies.

## First derivation: the moment of the continuity equation

In steady state, the current leaving a slice of length $dx$ exceeds the current entering it by what the gate supplies:

$$\frac{dI}{dx}=WJ(x). \tag{3}$$

Integrated over the channel, this gives the total,

$$I(L)-I(0)=I_D+I_S=W\int_0^L J\,dx . \tag{4}$$

One more relation is needed to separate the two currents. Ohm's law supplies it:

$$I=-\frac{W}{\rho}\frac{dV}{dx}. \tag{5}$$

Because $\rho$ is uniform and the ends are at equal potential,

$$\int_0^L I\,dx=-\frac{W}{\rho}\,[V(L)-V(0)]=0 . \tag{6}$$

Now multiply (3) by $x$ and integrate the left side by parts:

$$\int_0^L x\frac{dI}{dx}\,dx=\bigl[xI\bigr]_0^L-\int_0^L I\,dx
=L\,I(L)-0=L\,I_D .$$

The lower boundary term vanishes because $x=0$ there, and the last integral vanishes by (6). The right side of (3) becomes $W\int xJ\,dx$. Dividing by $L$ gives the drain current in (1), and subtracting it from (4) gives the source current.

For uniform leakage the potential can also be found in full. Inserting (5) into (3) gives

$$\frac{d^2V}{dx^2}=-\rho J .$$

Two integrations with $V(0)=0$ give $V=-\rho Jx^2/2+ax$. The condition $V(L)=0$ requires $a=\rho JL/2$. Hence

$$V(x)=\frac{\rho J}{2}\,x(L-x),\qquad
I(x)=WJ\left(x-\frac L2\right). \tag{7}$$

The current is zero at the middle and flows outwards on both sides. The crest of the potential and its average over the channel are

$$V_{\max}=\frac{\rho JL^2}{8},\qquad
\bar V=\frac{\rho J}{2L}\left(\frac{L^3}{2}-\frac{L^3}{3}\right)=\frac{\rho JL^2}{12}. \tag{8}$$

## Second derivation: a current divider and superposition

Return to the current $i$ injected at $x$. It sees two resistors to ground: $\rho x/W$ towards the source and $\rho(L-x)/W$ towards the drain. Both carry the same voltage drop, from the injection point to ground, so

$$i_S\,\frac{\rho x}{W}=i_D\,\frac{\rho(L-x)}{W},\qquad i_S+i_D=i .$$

Cancel $\rho/W$ and substitute $i_S=i-i_D$:

$$(i-i_D)\,x=i_D(L-x)\quad\Longrightarrow\quad ix=i_DL
\quad\Longrightarrow\quad i_D=i\,\frac xL . \tag{9}$$

Injection beside the source leaves entirely through the source, because that arm has vanishing resistance. Injection at the middle divides equally. A quarter of the way along, the drain receives one quarter; solving Kirchhoff's equations for a chain of resistors with injection at that point gives a drain share of 0.250000.

The equations of a fixed resistor network are linear, so the responses to separate injections add. The strip between $x$ and $x+dx$ injects $i=WJ\,dx$. Summing (9) over all strips reproduces (1).

The weight in (9) and the flow in (7) seem to disagree: the first sends part of every injected current to each end, whereas the second shows no net current crossing the middle. The weight describes how the terminal currents change when current is added at $x$ and the other injections are held fixed. It is defined by these currents, not by the paths of individual carriers. With uniform leakage, the contributions crossing the middle in opposite directions cancel.

An asymmetric case separates the weight from the symmetry argument. Let $J\propto x$, so that the injected current per unit $s$, divided by the total, is $2s$. The drain share is

$$\int_0^1 2s\cdot s\,ds=\frac23 .$$

The current up to $s$ contains the fraction $s^2$ of the injection. The channel current, starting at $-1/3$ of the total, therefore passes through zero when $s^2=1/3$, or $s=1/\sqrt3\approx0.577$. A network of 2001 nodes gives a share of 0.66667 and a reversal at 0.5775, which agrees within the node spacing.

## What each derivation assumes

Both derivations use charge conservation, local conduction and the absence of body current. They differ in how they use Ohm's law, and this decides how each one extends.

**Leakage that depends on the channel potential.** The moment derivation never asks what determines $J(x)$. Equation (1) therefore holds for the net leakage that is actually present, even if $V$ has altered it. Superposition needs more care: adding current at one point raises $V$ and changes the leakage elsewhere. The fraction $x/L$ then applies to every change in the net injection, including those induced changes, and not to the added current alone.

**Conductance that depends on the potential.** Let the sheet conductance be a positive function $\sigma(V)$, and define

$$\Phi(V)=\int_0^V\sigma(V')\,dV',\qquad I=-W\frac{d\Phi}{dx}.$$

Since $V$ is zero at both ends, so is $\Phi$. The integral of $I$ again vanishes, and the moment derivation goes through unchanged. Potentials $V$ no longer superpose, but the functions $\Phi$ do for prescribed $J$. As a severe case, take conductance proportional to $1-V/V_{ov}$, where $V_{ov}$ is the gate overdrive, and leakage proportional to $s^2$. Equation (1) predicts a drain share $\int_0^1 3s^2\cdot s\,ds=3/4$. A numerical solution whose potential crest reaches 0.460 of the overdrive gives 0.75000.

**Resistance that depends explicitly on position.** Here the linear weight fails. The divider shows what replaces it: the arms have resistances proportional to $\int_0^x\rho\,dx'$ and $\int_x^L\rho\,dx'$, so

$$w(x)=\frac{\int_0^x\rho(x')\,dx'}{\int_0^L\rho(x')\,dx'} . \tag{10}$$

The moment derivation gives the same result if (3) is multiplied by this $w$ instead of $x/L$, because $\int I\,(dw/dx)\,dx$ is then proportional to $\int I\rho\,dx=0$. For $\rho\propto1+2s$, equation (10) gives $w=(s+s^2)/2$. Uniform leakage now sends to the drain

$$\int_0^1\frac{s+s^2}{2}\,ds=\frac12\left(\frac12+\frac13\right)=\frac5{12}.$$

The network result is 0.41667. The drain receives less than half because the more resistive part of the channel lies on its side.

## How weak the leakage must be

Weakness is needed to keep the leakage close to its value for an unlifted channel. Raising $V$ reduces the voltage between gate and channel. Model this by

$$J=J_0e^{-V/V_0},$$

where $V_0$ is the voltage over which the leakage falls by a factor $e$. With $u=V/V_0$, the channel equation becomes

$$\frac{d^2u}{ds^2}=-\beta e^{-u},\qquad
\beta=\frac{\rho J_0L^2}{V_0},\qquad u(0)=u(1)=0. \tag{11}$$

For small $\beta$, replace $e^{-u}$ on the right by one. This gives $u=\beta s(1-s)/2$, whose average is $\beta/12$. The total current is then, to first order,

$$I_S+I_D=J_0WL\int_0^1(1-u)\,ds
=J_0WL\left(1-\frac{\beta}{12}\right). \tag{12}$$

The fractional loss $\beta/12$ is also an upper bound in this model. Equation (11) makes $u$ concave with zero ends, so $u\ge0$ and $e^{-u}\le1$. The injected current is nowhere larger than in the first-order problem, and hence $u\le\beta s(1-s)/2$. Since $1-e^{-u}\le u$, the average loss cannot exceed $\beta/12$.

The equal division survives feedback of any strength in this model. Reflecting a solution of (11) gives another solution, so it is enough to show that there is just one. Let two solutions differ by $\delta=u_1-u_2$. Multiply the difference of their equations by $\delta$ and integrate by parts, using $\delta=0$ at the ends:

$$-\int_0^1\left(\frac{d\delta}{ds}\right)^2ds
=-\beta\int_0^1\delta\,\bigl(e^{-u_1}-e^{-u_2}\bigr)\,ds .$$

The left side is not positive. The right side is not negative, because $e^{-u}$ decreases with $u$. Both are therefore zero, and $\delta=0$. The single solution is symmetric, and so is its leakage. For $\beta=5$, the numerical solution has a total of 0.7513 times $J_0WL$ but still a drain share of 0.500000.

## A long test transistor

Consider an n-type transistor with a high-k dielectric, a TiN gate and $L=W=10\ \mu\mathrm{m}$ at 300 K. The parameters are rough typical values: leakage density $J_0=1\ \mathrm{A/cm^2}$, $V_0=0.20$ V, mobility $200\ \mathrm{cm^2/Vs}$ and overdrive 0.60 V. The equivalent thickness in inversion is 1.40 nm, defined with relative permittivity 3.9. The corresponding inversion charge is $1.480\ \mathrm{\mu C/cm^2}$, so

$$\rho=\frac{1}{(1.480\times10^{-6}\ \mathrm{C/cm^2})(200\ \mathrm{cm^2/Vs})}
\approx3380\ \Omega/\text{square}.$$

The channel is square, so its resistance is $R=\rho L/W\approx3380\ \Omega$. The area is $10^{-6}\ \mathrm{cm^2}$, and without feedback

$$J_0WL=1.00\ \mathrm{\mu A},\qquad I_S=I_D=0.500\ \mathrm{\mu A}=500\ \mathrm{nA}.$$

The combination $\rho J_0L^2$ is 3.38 mV. Equation (8) gives a crest of 0.42 mV and a mean of 0.28 mV. The crest is 0.07% of the overdrive, so the conductance hardly changes. The feedback parameter is

$$\beta=\frac{3.38\ \mathrm{mV}}{200\ \mathrm{mV}}=0.0169,\qquad
\frac{\beta}{12}=0.141\%.$$

The full solution of (11) gives a loss of 0.140%, just below the bound, and 0.4993 µA at each terminal. If the mobility falls as $T^{-1.5}$ while $J_0$, $V_0$ and the inversion charge are held fixed, the loss at 400 K is 0.216%.

## Unequal grounds, contacts and gate resistance

Let the source and drain have series resistances $R_s$ and $R_d$, and let the outer drain terminal sit at a small voltage $V_D$ relative to the source. For injection at $x$, the arms are

$$A=R_s+R\,\frac xL,\qquad B=R_d+R\left(1-\frac xL\right).$$

Equating the two expressions for the potential at the injection point gives $(i-i_D)A=V_D+i_DB$, hence $i_D=(iA-V_D)/(A+B)$. The sum $A+B$ does not depend on $x$. Adding uniform injections of total $I$ replaces $A$ by its average; the offset is one source and is counted once:

$$I_D=\frac{I(R_s+R/2)-V_D}{R+R_s+R_d}. \tag{13}$$

This holds at fixed leakage. Equal contacts preserve the halves when $V_D=0$. For $R_s=20\ \Omega$ and $R_d=22\ \Omega$, the drain share falls by 0.029% of the total.

An offset matters more. With no series resistance, $V_D=10\ \mathrm{\mu V}$ changes the drain current by $-10\ \mathrm{\mu V}/3380\ \Omega\approx-3.0$ nA, which is 0.30% of the total. At fixed leakage and conductance, the drain current stops at $V_D=IR/2=1.69$ mV, four times the crest potential; the dependence of leakage and conductance on the channel potential lowers this to about 1.68 mV. Equal grounding is therefore a demand on microvolts here, although the leakage itself responds on the scale of 0.2 V.

The gate material enters through its resistance. Take a TiN film with rough resistivity $200\ \mathrm{\mu\Omega\,cm}$ and thickness 10 nm. Its sheet resistance is $\rho_g=200\ \Omega/\text{square}$. Suppose that it is contacted along its source-side edge. To first order, the gate current per unit width crossing $x$ supplies all leakage beyond $x$, namely $J_0(L-x)$. The gate voltage drop from the contact is

$$d(x)=\rho_gJ_0\int_0^x(L-x')\,dx'
=\rho_gJ_0\left(Lx-\frac{x^2}{2}\right).$$

If the leakage depends on the gate-to-channel voltage, its fractional change is $-d/V_0=-\gamma(s-s^2/2)$, with $\gamma=\rho_gJ_0L^2/V_0$. A small fractional change $\epsilon(s)$ in the leakage shifts the drain share by $\int\epsilon\,(s-\tfrac12)\,ds$, where the term with $\tfrac12$ accounts for the change in the total. Thus

$$\Delta w_D=-\gamma\left[\left(\frac13-\frac18\right)-\frac12\left(\frac12-\frac16\right)\right]
=-\frac{\gamma}{24}. \tag{14}$$

Here $\gamma=0.00100$. With the channel resistance kept uniform, the coupled numerical solution gives a shift of $-0.0042\%$ of the total, in agreement with (14). The leakage is slightly stronger near the gate contact, which favours the source. The same gate drop also lowers the overdrive $V_{ov}$ towards the drain and makes the channel more resistive there. By (10), this adds a shift of about $-(V_0/V_{ov})\,\gamma/24$, one third of (14) for this transistor, and brings the sum to about $-0.0055\%$.

## The model beside real devices

The example resembles a long test structure; its channel is far longer than that of a modern logic transistor, and gate leakage varies by orders of magnitude with the dielectric stack and bias. The mean free path, estimated as 7 nm from the one-subband Fermi speed at zero temperature and nearer 5 nm with the occupation at 300 K, is far shorter than the 10 µm channel, so local conduction is reasonable. In channels of a few tens of nanometres that assumption is doubtful, and leakage through the gate overlaps is no longer a small addition. With 10 nm of overlap per side and the same leakage density, each overlap here adds 0.10% of the channel total directly to its own terminal. Equal overlaps preserve the halves. Among the contact mismatch, gate resistance and ground offset assumed for this test transistor, the offset moves the division most, by 0.30% of the total. Any current collected by the body must be accounted for separately.

The remaining estimates concern the operating regime. With all electrons in one subband at zero temperature, the Fermi energy is 58 meV, against a thermal energy of 26 meV. At 300 K about a fifth of the electrons occupy higher subbands and the Fermi level lies roughly 43 meV above the lowest one, so the electrons are moderately degenerate. This does not alter the weight, because (5) uses the quasi-Fermi potential; an anisotropic mass enters through the mobility along the channel. With a depletion charge of $0.50\ \mathrm{\mu C/cm^2}$ included, the oxide-equivalent field is 5.7 MV/cm, below a rough breakdown scale of 10 MV/cm for thin oxide. This comparison applies to a silicon-oxide interlayer; the high-k layer carries a lower field but also has a lower breakdown field, and needs its own check. Neither comparison is a lifetime estimate. The voltage across the 1.00 nm equivalent dielectric is 0.57 V, below a rough barrier height of 1.5 eV divided by the electron charge, which is consistent with direct tunnelling. The numerical output lists the values used in these estimates.

## Computed values

```
Channel length, width: 10.0, 10.0 um
Leakage density J0: 1.00 A/cm2
Leakage voltage scale V0: 0.20 V
Mobility: 200 cm2/Vs
Gate overdrive: 0.60 V
Inversion equivalent thickness: 1.40 nm
Dielectric equivalent thickness: 1.00 nm
Inversion charge: 1.480 uC/cm2
Depletion charge: 0.50 uC/cm2
Channel sheet resistance: 3378.6 ohm/square
Channel resistance R: 3378.6 ohm
Total leakage, no feedback: 1.0000 uA
Source current, network: 0.5000 uA
Drain current, network: 0.5000 uA
Point injection position: 2.50 um
Its drain share, network: 0.250000
Potential crest: 422.32 uV
Mean channel potential: 281.55 uV
Ramp leakage, drain share: 0.66667
Ramp leakage, reversal point x/L: 0.5775
Graded channel, drain share: 0.41667
V-dependent conductance, drain share: 0.75000
Its crest / overdrive: 0.460
Feedback parameter beta: 0.01689
First-order loss beta/12: 0.1408 %
Total-current loss, full solution: 0.1404 %
Each terminal with feedback: 0.49930 uA
Strong case beta: 5.0
Strong case total / (J0 W L): 0.7513
Strong case drain share: 0.500000
Loss at 400 K: 0.2159 %
Mobility power-law exponent: -1.5
Crest / overdrive in example: 0.0704 %
Ground offset at drain: 10.0 uV
Drain-share shift by offset: -0.2960 % of total
Offset that stops drain current: 1.6893 mV
Contacts S, D: 20.0, 22.0 ohm
Drain-share shift by contacts: -0.0292 % of total
TiN resistivity: 200 uohm cm
TiN thickness: 10.0 nm
TiN gate sheet resistance: 200.0 ohm/square
Gate parameter gamma: 0.001000
Drain-share shift by gate: -0.00416 % of total
Gate overlap per side: 10.0 nm
Overlap current per side: 0.100 % of total
Sheet electron density: 9.237e+12 cm^-2
Effective mass ratio, valleys: 0.19, 2
Fermi energy, one subband: 58.2 meV
Thermal energy at 300 K: 25.85 meV
Mean free path: 7.09 nm
Oxide-equivalent field: 5.73 MV/cm
Dielectric voltage: 0.573 V
```
